# Debugging a numerical check: The Dirac operator K and the quantum number kappa

```python
"""
Result under test: for a Dirac particle in a rotation-invariant,
parity-conserving potential, K = beta (Sigma.L + hbar) commutes with H,
K^2 = J^2 + hbar^2/4, and K psi = -hbar kappa psi gives
    j = |kappa| - 1/2,   parity = sign(kappa) (-1)^kappa.
L = r x p, J = L + hbar Sigma/2, parity operator = beta times (r -> -r).
Part 1 applies the operators to arbitrary spinor functions symbolically.
Part 2 diagonalizes a three-dimensional Dirac matrix in a Cartesian
oscillator basis (hbar = m = c = 1) and compares with radial equations.
"""
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

# ---------- Part 1: symbolic operators on arbitrary spinors ----------
coords = sp.symbols("x y z", real=True)
hbar, mass, light = sp.symbols("hbar m c", positive=True)
spinor = sp.Matrix([sp.Function("f%d" % n)(*coords) for n in range(4)])
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
one2 = sp.eye(2)


def kron_sym(a, b):
    return sp.Matrix(sp.kronecker_product(a, b))


alpha = [kron_sym(pauli[0], s) for s in pauli]
Sigma = [kron_sym(one2, s) for s in pauli]
beta = kron_sym(pauli[2], one2)
gamma5 = kron_sym(pauli[0], one2)
zero4 = sp.zeros(4, 1)


def momentum(i, f):
    return -sp.I * hbar * f.diff(coords[i])


def orbital(i, f):
    j, k = (i + 1) % 3, (i + 2) % 3
    return coords[j] * momentum(k, f) - coords[k] * momentum(j, f)


def total_j(i, f):
    return orbital(i, f) + hbar * Sigma[i] * f / 2


def spin_orbit_plus(f):
    return sum((Sigma[i] * orbital(i, f) for i in range(3)), zero4) + hbar * f


def k_op(f):
    return beta * spin_orbit_plus(f)


def alpha_p(f):
    return sum((alpha[i] * momentum(i, f) for i in range(3)), zero4)


def h_free(f):
    return light * alpha_p(f) + mass * light**2 * beta * f


def vanishes(f):
    return all(sp.expand(entry) == 0 for entry in f)


assert vanishes(spin_orbit_plus(alpha_p(spinor))
                + alpha_p(spin_orbit_plus(spinor)))
assert not vanishes(spin_orbit_plus(alpha_p(spinor))
                    - alpha_p(spin_orbit_plus(spinor)))
assert vanishes(k_op(h_free(spinor)) - h_free(k_op(spinor)))
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    cross = alpha[j] * momentum(k, spinor) - alpha[k] * momentum(j, spinor)
    rate = sp.I * hbar * light * cross
    assert vanishes(orbital(i, h_free(spinor))
                    - h_free(orbital(i, spinor)) - rate)
    spin_part = hbar * Sigma[i] / 2
    assert vanishes(spin_part * h_free(spinor)
                    - h_free(spin_part * spinor) + rate)
    assert vanishes(k_op(total_j(i, spinor)) - total_j(i, k_op(spinor)))
j_squared = sum((total_j(i, total_j(i, spinor)) for i in range(3)), zero4)
assert vanishes(k_op(k_op(spinor)) - j_squared - hbar**2 * spinor / 4)

# All matrix structures of a local rotation-invariant potential.
alpha_r = sum((coords[i] * alpha[i] for i in range(3)), sp.zeros(4, 4))
Sigma_r = sum((coords[i] * Sigma[i] for i in range(3)), sp.zeros(4, 4))
structures = [sp.eye(4), beta, alpha_r, sp.I * beta * alpha_r,
              gamma5, sp.I * beta * gamma5, Sigma_r, beta * Sigma_r]
profile = sp.exp(-sum(q**2 for q in coords))
reflect = {q: -q for q in coords}
n_commuting = n_anticommuting = 0
for matrix in structures:
    reflected = beta * matrix.subs(reflect, simultaneous=True) * beta
    is_even = vanishes(reflected - matrix)
    is_odd = vanishes(reflected + matrix)
    assert is_even != is_odd
    potential = profile * matrix
    k_first = potential * k_op(spinor)
    k_last = k_op(potential * spinor)
    commutes = vanishes(k_last - k_first)
    anticommutes = vanishes(k_last + k_first)
    assert commutes == is_even and anticommutes == is_odd
    n_commuting += commutes
    n_anticommuting += anticommutes
# A non-central potential must fail.
assert not vanishes(k_op(coords[2] * spinor) - coords[2] * k_op(spinor))

# ---------- Part 2: three-dimensional matrix, hbar = m = c = 1 ----------
depth, width, osc_length = 1.0, 6.0, 2.0
max_quanta, energy_cut = 12, 0.7
dim1 = max_quanta + 4
lower = sparse.diags(np.sqrt(np.arange(1, dim1)), 1, format="csr")
x1 = osc_length * (lower + lower.T) / np.sqrt(2)
p1 = -1j * (lower - lower.T) / (np.sqrt(2) * osc_length)
id1 = sparse.identity(dim1, format="csr")


def on_axis(op, axis):
    factors = [id1, id1, id1]
    factors[axis] = op
    return sparse.kron(sparse.kron(factors[0], factors[1]),
                       factors[2], format="csr")


X = [on_axis(x1, i) for i in range(3)]
P = [on_axis(p1, i) for i in range(3)]
L = [(X[(i + 1) % 3] @ P[(i + 2) % 3]
      - X[(i + 2) % 3] @ P[(i + 1) % 3]).tocsr() for i in range(3)]
quanta = np.indices((dim1, dim1, dim1)).reshape(3, -1)
total_quanta = quanta.sum(axis=0)
sig = [np.array(s.tolist(), dtype=complex) for s in pauli]

# One-dimensional matrix of exp(-x^2/width^2) by Gauss-Hermite quadrature.
nodes, weights = np.polynomial.hermite.hermgauss(80)
herm = np.zeros((dim1, nodes.size))
herm[0] = np.pi**-0.25
herm[1] = np.sqrt(2) * nodes * herm[0]
for n in range(1, dim1 - 1):
    herm[n + 1] = (np.sqrt(2 / (n + 1)) * nodes * herm[n]
                   - np.sqrt(n / (n + 1)) * herm[n - 1])
gauss1 = (herm * weights
          * np.exp(-(osc_length * nodes / width)**2)) @ herm.T


def well_matrix(idx):
    result = -depth * np.ones((idx.size, idx.size))
    for axis in range(3):
        q = quanta[axis, idx]
        result = result * gauss1[np.ix_(q, q)]
    return np.kron(result, np.eye(2))


def restrict(op, rows, cols):
    return op[rows][:, cols]


def sector(n_max, odd):
    """Indices of upper and lower functions with parity (-1)^odd."""
    up = np.flatnonzero((total_quanta <= n_max) & (total_quanta % 2 == odd))
    lo = np.flatnonzero((total_quanta <= n_max + 1)
                        & (total_quanta % 2 == 1 - odd))
    return up, lo


def angular_matrices(up, lo):
    k_parts, j_parts, l2_parts = [], [[], [], []], []
    for idx, sign in ((up, 1), (lo, -1)):
        ident = sparse.identity(idx.size)
        ls = [restrict(op, idx, idx) for op in L]
        so = sum(sparse.kron(ls[i], sig[i]) for i in range(3))
        k_parts.append(sign * (so + sparse.identity(2 * idx.size)))
        l2_parts.append(sparse.kron(sum(op @ op for op in ls), np.eye(2)))
        for i in range(3):
            j_parts[i].append(sparse.kron(ls[i], np.eye(2))
                              + sparse.kron(ident, sig[i] / 2))
    k_mat = sparse.block_diag(k_parts, format="csr")
    js = [sparse.block_diag(parts, format="csr") for parts in j_parts]
    j2_mat = sum(op @ op for op in js)
    l2_mat = sparse.block_diag(l2_parts, format="csr")
    return k_mat, j2_mat, l2_mat


# K as a function of J^2 and parity alone, in a small complete shell basis.
function_error = 0.0
for odd in (0, 1):
    k_mat, j2_mat, _ = angular_matrices(*sector(4, odd))
    j2_values, vectors = eigh(j2_mat.toarray())
    j_half = np.rint(np.sqrt(j2_values + 0.25))
    rebuilt = (vectors * ((-1)**odd * (-1.0)**(j_half - 1) * j_half)
               ) @ vectors.conj().T
    function_error = max(function_error,
                         np.abs(rebuilt - k_mat.toarray()).max())
assert function_error < 1e-9

levels, commutator_error, matrix_sizes = [], 0.0, []
for odd in (0, 1):
    up, lo = sector(max_quanta, odd)
    k_mat, j2_mat, l2_mat = angular_matrices(up, lo)
    sigma_p = sum(sparse.kron(restrict(P[i], lo, up), sig[i])
                  for i in range(3)).toarray()
    n_up = 2 * up.size
    H = np.block([[well_matrix(up) + np.eye(n_up), sigma_p.conj().T],
                  [sigma_p, well_matrix(lo) - np.eye(2 * lo.size)]])
    matrix_sizes.append(H.shape[0])
    kh = k_mat @ H
    commutator_error = max(commutator_error, np.abs(kh - kh.conj().T).max())
    energies, states = eigh(H, subset_by_value=(-0.95, energy_cut))
    previous = None
    for energy, v in zip(energies, states.T):
        k_mean = np.vdot(v, k_mat @ v).real
        assert np.linalg.norm(k_mat @ v - k_mean * v) < 1e-6
        kappa = -int(round(k_mean))
        assert abs(k_mean + kappa) < 1e-6
        j_value = np.sqrt(np.vdot(v, j2_mat @ v).real + 0.25) - 0.5
        l2v = l2_mat @ v
        w_lo = np.linalg.norm(v[n_up:])**2
        l_up = np.sqrt(np.vdot(v[:n_up], l2v[:n_up]).real
                       / (1 - w_lo) + 0.25) - 0.5
        l_lo = np.sqrt(np.vdot(v[n_up:], l2v[n_up:]).real
                       / w_lo + 0.25) - 0.5
        parity = (-1)**odd
        assert abs(j_value - (abs(kappa) - 0.5)) < 1e-6
        assert parity == np.sign(kappa) * (-1)**abs(kappa)
        assert abs(l_up - (kappa if kappa > 0 else -kappa - 1)) < 1e-5
        assert abs(l_lo - (kappa - 1 if kappa > 0 else -kappa)) < 1e-5
        if previous is None or energy - previous > 1e-8:
            levels.append(dict(E=energy, kappa=kappa, j=j_value,
                               parity=parity, l_up=l_up, l_lo=l_lo,
                               w_lo=w_lo, count=0))
        assert levels[-1]["kappa"] == kappa
        levels[-1]["count"] += 1
        previous = energy
assert commutator_error < 1e-10
levels.sort(key=lambda level: level["E"])


def radial_mismatch(energy, kappa):
    """Wronskian-like mismatch of outward and inward solutions (G, F)."""
    def slope(r, gf):
        v = -depth * np.exp(-(r / width)**2)
        return [-kappa * gf[0] / r + (energy - v + 1) * gf[1],
                kappa * gf[1] / r - (energy - v - 1) * gf[0]]

    r_start, r_match, r_end = 0.01, 5.0, 35.0
    ratio = r_start / (2 * abs(kappa) + 1)
    if kappa < 0:
        start = [1.0, -(energy + depth - 1) * ratio]
    else:
        start = [(energy + depth + 1) * ratio, 1.0]
    end = [1.0, -np.sqrt((1 - energy) / (1 + energy))]
    ends = []
    for r0, initial in ((r_start, start), (r_end, end)):
        run = solve_ivp(slope, (r0, r_match), initial, method="DOP853",
                        rtol=1e-9, atol=1e-13)
        assert run.success
        ends.append(run.y[:, -1] / np.linalg.norm(run.y[:, -1]))
    return ends[0][0] * ends[1][1] - ends[0][1] * ends[1][0]


largest_difference = 0.0
for level in levels:
    assert level["count"] == round(2 * level["j"] + 1)
    level["radial"] = brentq(radial_mismatch, level["E"] - 0.01,
                             level["E"] + 0.01, args=(level["kappa"],),
                             xtol=1e-9)
    largest_difference = max(largest_difference,
                             abs(level["radial"] - level["E"]))
# The tolerance covers the finite oscillator basis, not the radial solver.
assert largest_difference < 1e-3


def lowest(kappa):
    return min(lv["radial"] for lv in levels if lv["kappa"] == kappa)


rest_kev = constants.m_e * constants.c**2 / constants.e / 1e3
splitting = lowest(1) - lowest(-2)
parity_gap = lowest(1) - lowest(-1)
assert splitting > 0 and parity_gap > 0

print("potential structures commuting with K:", n_commuting)
print("potential structures anticommuting with K:", n_anticommuting)
print(f"well depth V0 = {depth:.1f} mc^2")
print(f"well width a = {width:.1f} hbar/(mc)")
print(f"oscillator length = {osc_length:.1f} hbar/(mc)")
print("largest number of quanta, upper basis:", max_quanta)
print("matrix sizes, even and odd parity:", *matrix_sizes)
print(f"largest element of [K,H] = {commutator_error:.1e} hbar mc^2")
print(f"largest error of K from J^2 and parity = {function_error:.1e} hbar")
print("levels below", energy_cut, "mc^2 (E includes rest energy):")
for lv in levels:
    print(f"kappa={lv['kappa']:+d} j={lv['j']:.1f} parity={lv['parity']:+d}"
          f" states={lv['count']} l_up={lv['l_up']:.0f}"
          f" l_low={lv['l_lo']:.0f}")
    print(f"  E 3D={lv['E']:.5f}, radial={lv['radial']:.5f} mc^2;"
          f" lower weight={lv['w_lo']:.4f}")
print(f"largest 3D-radial difference = {largest_difference:.1e} mc^2")
print(f"E(kappa=1) - E(kappa=-2), lowest = {splitting:.5f} mc^2")
print(f"  for the electron mass = {splitting * rest_kev:.2f} keV")
print(f"E(kappa=1) - E(kappa=-1), lowest = {parity_gap:.5f} mc^2")
print(f"  for the electron mass = {parity_gap * rest_kev:.2f} keV")
print(f"electron rest energy = {rest_kev:.3f} keV")
print("every check passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 285, in <module>
    assert splitting > 0 and parity_gap > 0
                             ^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The first half of the failing assertion had the wrong sign: it required the lowest κ = 1 level (p1/2) to lie above the lowest κ = −2 level (p3/2). In an attractive vector well V rises outward, so the spin-orbit energy puts p3/2 higher. The traceback marks the second comparison, but Python 3.11 can mark the last comparison of an "and" whichever one failed, and this diagnosis rests on the physics because the output shows no values. The splitting is now E(κ=−2) − E(κ=1), tested as positive separately from the parity gap, and each assertion reports its value on failure; no tolerance or other test changes.

Repair:

```diff
@@ -281,7 +281,9 @@
 
 rest_kev = constants.m_e * constants.c**2 / constants.e / 1e3
-splitting = lowest(1) - lowest(-2)
+# V rises outward, so spin-orbit coupling puts j = 3/2 above j = 1/2.
+splitting = lowest(-2) - lowest(1)
+assert splitting > 0, f"p3/2 - p1/2 = {splitting}"
 parity_gap = lowest(1) - lowest(-1)
-assert splitting > 0 and parity_gap > 0
+assert parity_gap > 0, f"p1/2 - s1/2 = {parity_gap}"
 
 print("potential structures commuting with K:", n_commuting)
@@ -302,5 +304,5 @@
           f" lower weight={lv['w_lo']:.4f}")
 print(f"largest 3D-radial difference = {largest_difference:.1e} mc^2")
-print(f"E(kappa=1) - E(kappa=-2), lowest = {splitting:.5f} mc^2")
+print(f"E(kappa=-2) - E(kappa=1), lowest = {splitting:.5f} mc^2")
 print(f"  for the electron mass = {splitting * rest_kev:.2f} keV")
 print(f"E(kappa=1) - E(kappa=-1), lowest = {parity_gap:.5f} mc^2")
```

Output now:

```
potential structures commuting with K: 4
potential structures anticommuting with K: 4
well depth V0 = 1.0 mc^2
well width a = 6.0 hbar/(mc)
oscillator length = 2.0 hbar/(mc)
largest number of quanta, upper basis: 12
matrix sizes, even and odd parity: 1120 910
largest element of [K,H] = 4.4e-15 hbar mc^2
largest error of K from J^2 and parity = 1.1e-14 hbar
levels below 0.7 mc^2 (E includes rest energy):
kappa=-1 j=0.5 parity=+1 states=2 l_up=0 l_low=1
  E 3D=0.32266, radial=0.32266 mc^2; lower weight=0.0710
kappa=+1 j=0.5 parity=-1 states=2 l_up=1 l_low=0
  E 3D=0.48726, radial=0.48725 mc^2; lower weight=0.0851
kappa=-2 j=1.5 parity=-1 states=4 l_up=1 l_low=2
  E 3D=0.50917, radial=0.50916 mc^2; lower weight=0.1009
kappa=-1 j=0.5 parity=+1 states=2 l_up=-0 l_low=1
  E 3D=0.63903, radial=0.63895 mc^2; lower weight=0.1025
kappa=+2 j=1.5 parity=+1 states=4 l_up=2 l_low=1
  E 3D=0.64758, radial=0.64755 mc^2; lower weight=0.1029
kappa=-3 j=2.5 parity=+1 states=6 l_up=2 l_low=3
  E 3D=0.67654, radial=0.67649 mc^2; lower weight=0.1217
largest 3D-radial difference = 8.3e-05 mc^2
E(kappa=-2) - E(kappa=1), lowest = 0.02191 mc^2
  for the electron mass = 11.19 keV
E(kappa=1) - E(kappa=-1), lowest = 0.16459 mc^2
  for the electron mass = 84.11 keV
electron rest energy = 510.999 keV
every check passed
```
